## Problem

The hydrogen atom has one electron, so it has no electron-electron repulsion. An approximate density functional may still assign it some, and this spurious energy is the self-interaction error. Use atomic units and the exact ground-state density

$$n(r)=\frac{e^{-2r}}{\pi},\qquad n_\uparrow=n,\quad n_\downarrow=0,$$

without letting it relax. Define the net error of a functional as $\Delta=U+E_x+E_c$, where $U$ is the Hartree energy.

**Exchange.** For an unpolarized density $m$,

$$E_x[m]=-\frac34\left(\frac3\pi\right)^{1/3}\!\int m^{4/3}F(s)\,d^3r,\qquad s=\frac{|\nabla m|}{2(3\pi^2m)^{1/3}m}.$$

LSDA has $F=1$. PBE has $F=1+\kappa-\kappa/(1+\mu s^2/\kappa)$, with $\kappa=0.804$, $\mu=\beta\pi^2/3=0.219515$ and $\beta=0.066725$. Spin-polarized densities follow from $E_x[n_\uparrow,n_\downarrow]=\tfrac12E_x[2n_\uparrow]+\tfrac12E_x[2n_\downarrow]$, which holds because exchange acts between electrons of equal spin.

**Correlation.** LSDA uses the energy per electron $\varepsilon_c$ of the uniform gas. For full polarization, the Perdew-Wang form is

$$\varepsilon_c=-2c(1+0.20548\,r_s)\ln\!\left[1+\frac1{2c\,p}\right],\qquad r_s=\left(\frac{3}{4\pi n}\right)^{1/3},$$

with $c=0.01554535$ and $p=14.1189\,r_s^{1/2}+6.1977\,r_s+3.3662\,r_s^{3/2}+0.62517\,r_s^2$. PBE replaces $\varepsilon_c$ by $\varepsilon_c+H$, where

$$H=\gamma\phi^3\ln\!\left[1+\frac\beta\gamma\,t^2\,\frac{1+At^2}{1+At^2+A^2t^4}\right],\qquad A=\frac{\beta/\gamma}{e^{-\varepsilon_c/(\gamma\phi^3)}-1}.$$

Here $\gamma=(1-\ln2)/\pi^2=0.031091$ and $t=|\nabla n|/(2\phi k_sn)$, with $k_s=\sqrt{4k_F/\pi}$ and $k_F=(3\pi^2n)^{1/3}$. The spin factor is $\phi=\tfrac12[(1+\zeta)^{2/3}+(1-\zeta)^{2/3}]$, with $\zeta=(n_\uparrow-n_\downarrow)/n$.

1. Find $U$ and the exact $E_x$ and $E_c$. How does $\Delta$ enter the total energy?
2. Find the LSDA exchange energy in closed form.
3. Find the PBE exchange energy without numerical integration.
4. Determine how the gradient changes the correlation energy, and evaluate it.
5. Compare the errors of the two functionals.
6. Repeat the comparison for the one-electron ion of nuclear charge $Z=2$. What does it say about the result for hydrogen?

## Solution

### 1. The exact reference

The charge inside radius $r$ is

$$Q(r)=4\int_0^r q^2e^{-2q}\,dq=1-e^{-2r}(1+2r+2r^2),$$

as differentiation confirms. In $U=\frac12\iint n(\mathbf r)n(\mathbf r')/|\mathbf r-\mathbf r'|$, the angular average of $1/|\mathbf r-\mathbf r'|$ is one over the larger radius. The regions $r'<r$ and $r'>r$ contribute equally, which cancels the factor $\frac12$:

$$U=\int_0^\infty4\pi r^2n\,\frac{Q}{r}\,dr=4\int_0^\infty re^{-2r}\left[1-e^{-2r}(1+2r+2r^2)\right]dr.$$

With $\int_0^\infty r^ke^{-br}dr=k!/b^{k+1}$,

$$U=4\left[\frac14-\frac1{16}-\frac1{16}-\frac3{64}\right]=\frac5{16}=0.3125\ \text{hartree}.$$

The Fock exchange integral of a single occupied orbital is the same double integral with a minus sign. Hence $E_x=-U=-0.3125$ hartree. No repulsion is left over, so $E_c=0$ and the exact $\Delta$ vanishes.

The orbital $\varphi=e^{-r}/\sqrt\pi$ satisfies $|\nabla\varphi|=\varphi$, so the kinetic energy is $\frac12\int|\nabla\varphi|^2d^3r=\frac12$. The nuclear attraction is $-4\int_0^\infty re^{-2r}dr=-1$. An approximate functional therefore gives $E=-\frac12+\Delta$ at this density.

### 2. LSDA exchange

Spin scaling contributes $\frac12\cdot2^{4/3}=2^{1/3}$:

$$E_x^{\rm LSDA}=-\frac34\left(\frac6\pi\right)^{1/3}\int n^{4/3}d^3r.$$

The integral is

$$\int n^{4/3}d^3r=4\pi^{-1/3}\int_0^\infty r^2e^{-8r/3}dr=4\pi^{-1/3}\,\frac{2}{(8/3)^3}=\frac{27}{64}\,\pi^{-1/3},$$

and therefore

$$E_x^{\rm LSDA}=-\frac{81}{256}\left(\frac6{\pi^2}\right)^{1/3}=-0.2680\ \text{hartree}.$$

### 3. PBE exchange

The reduced gradient must be formed with $m=2n$. Since $|\nabla n|=2n$,

$$s=\frac{4n}{2(6\pi^2n)^{1/3}\,2n}=\frac1{(6\pi^2n)^{1/3}}=(6\pi)^{-1/3}e^{2r/3}.$$

It grows outward, because the density decays while its relative slope stays constant. The prefactors are those of part 2, so $E_x^{\rm PBE}=\langle F\rangle E_x^{\rm LSDA}$, where the average has weight $r^2e^{-8r/3}$.

Let $x=e^{-4r/3}$ and $a=\mu/[\kappa(6\pi)^{2/3}]=0.038548$. Then $\mu s^2/\kappa=a/x$, the weight is $r^2x^2$, and

$$F=1+\kappa-\kappa\,\frac{x}{x+a}.$$

The average of the last fraction requires

$$\frac{x^3}{x+a}=x^2-ax+\frac{a^2x}{x+a},$$

which is verified by multiplying by $x+a$. With $b=4/3$ and $u=br$, the integrals are

$$\int_0^\infty r^2x^2dr=\frac1{4b^3},\qquad \int_0^\infty r^2x\,dr=\frac2{b^3},\qquad \int_0^\infty\frac{r^2x}{x+a}dr=\frac{2J}{b^3},$$

$$J=\frac12\int_0^\infty\frac{u^2\,du}{1+ae^u}.$$

Dividing by the first integral gives

$$\left\langle\frac{x}{x+a}\right\rangle=4\left[\frac14-2a+2a^2J\right]=1-8a+8a^2J,$$

$$\langle F\rangle=1+8\kappa a(1-aJ).$$

To evaluate $J$, write $a=e^{-L}$, so $L=\ln(1/a)=3.25584$. Below $u=L$, use $1/(1+e^{u-L})=1-1/(1+e^{L-u})$. With $v=|u-L|$,

$$2J=\frac{L^3}3-\int_0^L\frac{(L-v)^2}{e^v+1}dv+\int_0^\infty\frac{(L+v)^2}{e^v+1}dv.$$

Write the first integral as one over $(0,\infty)$ minus one over $(L,\infty)$. Since $(L+v)^2-(L-v)^2=4Lv$,

$$2J=\frac{L^3}3+4L\int_0^\infty\frac{v\,dv}{e^v+1}+\int_L^\infty\frac{(v-L)^2}{e^v+1}dv.$$

For $v>0$, expand $1/(e^v+1)=\sum_{k\ge1}(-1)^{k+1}e^{-kv}$. The first integral becomes

$$\sum_{k\ge1}\frac{(-1)^{k+1}}{k^2}=\frac{\pi^2}6-2\cdot\frac14\cdot\frac{\pi^2}6=\frac{\pi^2}{12},$$

because the even terms carry a quarter of $\sum1/k^2=\pi^2/6$ and change sign. In the second integral, put $w=v-L$. Each term gives $(-1)^{k+1}a^k\int_0^\infty w^2e^{-kw}dw=(-1)^{k+1}2a^k/k^3$. Hence

$$J=\frac{L^3}6+\frac{\pi^2L}6+\sum_{k\ge1}(-1)^{k+1}\frac{a^k}{k^3}=5.7522+5.3556+0.0384=11.1462.$$

The mean enhancement and the energy are

$$\langle F\rangle=1+8(0.804)(0.038548)\left[1-0.038548\times11.1462\right]=1.1414,$$

$$E_x^{\rm PBE}=1.1414\times(-0.26804)=-0.3059\ \text{hartree}.$$

### 4. Correlation

For $\zeta=1$, $\phi=2^{-1/3}$ and $\phi^3=\frac12$. The gradient variable uses the actual density $n$, not $2n$, so $t=1/(\phi k_s)$. Since $k_s\propto n^{1/6}\propto e^{-r/3}$, it grows as $t=0.7683\,e^{r/3}$.

The effect of $H$ is easier to see after setting $y=At^2$ and $D=1+y+y^2$. Because $y(1+y)=D-1$,

$$t^2\,\frac{1+y}{D}=\frac1A\,\frac{y(1+y)}D=\frac1A\left(1-\frac1D\right),$$

$$H=\gamma\phi^3\ln\!\left[1+\left(e^{-\varepsilon_c/(\gamma\phi^3)}-1\right)\left(1-\frac1D\right)\right].$$

Here $\varepsilon_c<0$, so the first parenthesis is positive. At fixed density, $D$ rises from 1 to infinity as $t$ grows, and $H$ rises from 0 to $-\varepsilon_c$. Therefore

$$\varepsilon_c\le\varepsilon_c+H\le0.$$

The gradient weakens the LSDA correlation but cannot make it positive. In hydrogen the local values are:

| $r$ (bohr) | $t$ | $\varepsilon_c$ (hartree) | $\varepsilon_c+H$ (hartree) |
|---|---|---|---|
| 0 | 0.768 | −0.03273 | −0.02023 |
| 1 | 1.072 | −0.02519 | −0.00808 |
| 2 | 1.496 | −0.01863 | −0.00155 |
| 4 | 2.915 | −0.00891 | −0.00001 |

About 62% of the LSDA value survives at the nucleus, and almost nothing at 4 bohr. Numerical quadrature of the remaining radial integral gives

$$E_c^{\rm PBE}=4\int_0^\infty r^2e^{-2r}(\varepsilon_c+H)\,dr=-0.0060\ \text{hartree}.$$

Setting $H=0$ gives $E_c^{\rm LSDA}=-0.0222$ hartree. Neither value vanishes. The functionals see a local spin density and, in PBE, its gradient; they do not register that the density belongs to a single electron.

### 5. Comparison

Errors are approximate minus exact values, in hartree:

| | Exchange error | Correlation error | Net error $\Delta$ |
|---|---|---|---|
| LSDA | +0.04446 | −0.02218 | +0.02228 |
| PBE | +0.00656 | −0.00598 | +0.00058 |

The net errors are 0.606 eV for LSDA and 0.016 eV for PBE, a ratio of about 38. At this density the total energies are $-0.4777$ and $-0.4994$ hartree, against the exact $-0.5$.

The ratio overstates the improvement in the separate parts. From LSDA to PBE, the exchange error shrinks by a factor of 6.8 and the correlation error by 3.7. The rest comes from cancellation. In LSDA, correlation offsets half of the exchange error; in PBE, it offsets 91% of it. PBE is thus not free of self-interaction here: each part is wrong by about 0.006 hartree.

These energies belong to the fixed exact density. Minimizing either functional over one-electron densities can only lower its total energy or leave it unchanged, since the exact density is among those allowed. The self-consistent errors therefore differ in general from those in the table.

### 6. The ion with $Z=2$

The density is now $n_Z(r)=Z^3n(Zr)$. The Hartree energy contains two normalized densities and one inverse distance, so it scales as $Z$. In the exchange integral, $n^{4/3}$ contributes $Z^4$ and the volume element $Z^{-3}$. The variable $s$ keeps its value at corresponding points, because $|\nabla n|$ and $n^{4/3}$ both scale as $Z^4$. The exchange energy, and with it the exchange error, is therefore proportional to $Z$.

Correlation does not follow this rule. For $Z=2$ PBE gives

$$\Delta=0.01312-0.00623=+0.0069\ \text{hartree}.$$

The exchange error has doubled, while the correlation energy has changed by only about 4%. The net error is about twelve times that of hydrogen. LSDA gives $+0.0594$ hartree, so PBE remains better, now by a factor of about 9 instead of 38. The very small PBE error for hydrogen thus depends on two errors that nearly match at $Z=1$ and no longer match at $Z=2$.

The numerical check compares the closed forms with direct quadrature, and all exchange and correlation energies with an independent implementation of the functionals.

## Output of the numerical check

Only the program's output is given here, without the listing.

```
beta = 0.066725, gamma = 0.031091 (dimensionless)
mu = 0.219515, kappa = 0.804 (dimensionless)
Electron number = 1.000000
Hartree energy U = 0.312500 hartree
Exact exchange = -0.312500 hartree
Hand evaluation of PBE exchange (dimensionless):
a = 0.038548, L = ln(1/a) = 3.25584
L^3/6 = 5.75224, pi^2 L/6 = 5.35564
alternating series = 0.03836, J = 11.14625
J by direct quadrature = 11.14625
mean enhancement F = 1.14141
closed-form LSDA Ex = -0.268037 hartree
closed-form PBE Ex = -0.305941 hartree
Local values; r, rs in bohr; s, F, t pure; energies in hartree:
   r      rs      s       F       t      eps_c     eps_c+H
  0.0  0.9086  0.3758  1.0298  0.7683  -0.032732  -0.020234
  1.0  1.7696  0.7319  1.1026  1.0722  -0.025191  -0.008084
  2.0  3.4468  1.4255  1.2869  1.4964  -0.018631  -0.001545
  4.0 13.0759  5.4078  1.7145  2.9145  -0.008905  -0.000012
Energies on the hydrogen density (hartree):
LSDA: Ex = -0.268037, Ec = -0.022184, sum = -0.290222
PBE:  Ex = -0.305941, Ec = -0.005976, sum = -0.311917
libxc PBE: Ex = -0.305941, Ec = -0.005976
libxc LSDA: Ex = -0.268037, Ec = -0.022184
Errors (hartree):
LSDA: exchange +0.044463, correlation -0.022184
PBE:  exchange +0.006559, correlation -0.005976
LSDA net error = +0.022278 hartree = +0.6062 eV
PBE net error = +0.000583 hartree = +0.0159 eV
Ratio of net errors LSDA/PBE = 38.2
Total energy at this density, LSDA = -0.477722 hartree
Total energy at this density, PBE = -0.499417 hartree
One-electron ion with Z = 2 (hartree):
PBE: exchange error +0.013119, correlation -0.006234
PBE net error = +0.006885, LSDA net error = +0.059422
PASS
```

Numbers in the example were calculated in double precision.
